Water Runaway in a Well-Mixed HF-Vapour Oxide Etch

**1. Physical situation and assumptions**

Silicon dioxide is removed beneath a microstructure by a gas containing hydrogen fluoride. The reaction needs adsorbed water, but it also makes water. A small amount of moisture therefore speeds up the etch, and the faster etch supplies more moisture. Pumping works against this feedback. The question is when production wins, how the water pressure then grows, and what stops the growth.

The overall reaction is

SiO₂ + 4HF → SiF₄ + 2H₂O. (1)

Each mole of oxide removes four moles of HF and makes two moles of water. Silicon, oxygen, hydrogen and fluorine are balanced.

Let the gas have volume V and uniform temperature T. An oxide area A is exposed, and the pump removes gas at volumetric speed S, measured at chamber conditions. Perfect mixing means that the outgoing gas has the mean chamber composition. The water activity is

a = p_w/p_s, (2)

where p_w is the water partial pressure and p_s the saturation pressure of pure water at T. The adsorbed water is assumed to follow the gas without delay. At fixed HF pressure the etch speed, in thickness per time, is taken as

r = k a. (3)

This proportionality is a model assumption. For now A, S, T and the HF pressure are constant, the walls take up no water, and no liquid condenses.

**2. From the mole balance to the threshold**

Let n_ox be the number of moles of SiO₂ per unit volume of solid. The etch removes n_ox A r moles of oxide per unit time, and by (1) this makes twice as many moles of water. If c_in is the molar concentration of water in the inlet gas, and the inlet and outlet volumetric speeds are equal, then

dN_w/dt = 2n_ox A k a + S c_in − S N_w/V. (4)

The ideal-gas law gives

N_w = p_s V a/(RT), c_in = p_s a_in/(RT), (5)

where a_in is the inlet activity. Substitute (5) into (4):

[p_s V/(RT)] da/dt = 2n_ox A k a + S p_s a_in/(RT) − S p_s a/(RT).

Multiplication by RT/(p_s V) leaves

da/dt = (g − l)a + l a_in, (6)

g = 2n_ox A k RT/(V p_s), l = S/V. (7)

Both coefficients have the unit of inverse time. The factor 2 in g is the water yield per SiO₂. Define

σ = g − l. (8)

For a dry inlet, a_in = 0, equation (6) becomes da/a = σ dt. Integration from a₀ at t = 0 gives

a(t) = a₀ exp(σt). (9)

Thus an initial trace of water grows exponentially if g > l, stays constant if g = l, and decays if g < l. If both a₀ and a_in vanish, the activity remains zero whatever the value of g: this model has no reaction that starts without water.

The threshold is easier to read after defining a production velocity

v = 2n_ox k RT/p_s. (10)

Then g = vA/V, and g = l gives

S_c = vA, A_c = S/v. (11)

The volume has cancelled. A larger chamber dilutes the new water, but at fixed S it also takes longer to flush. Volume sets the speed of growth, since σ = (vA − S)/V, but not its sign. Direct integration of the mole balances confirmed this at 1000 and 3000 cm³: water grew for an area 1% above A_c and decayed for an area 1% below it.

**3. Moist inlet gas**

For σ ≠ 0, multiply (6) by exp(−σt) and move the σa term to the left:

d[a exp(−σt)]/dt = l a_in exp(−σt).

Integrating from 0 to t,

a exp(−σt) − a₀ = (l a_in/σ)[1 − exp(−σt)].

Hence

a(t) = (a₀ + l a_in/σ)exp(σt) − l a_in/σ. (12)

Above threshold this is an exponential shifted by a constant. At threshold, [exp(σt) − 1]/σ tends to t, so

a(t) = a₀ + l a_in t. (13)

A moist inlet therefore causes linear growth at g = l. Below threshold the exponential in (12) dies out and

a(∞) = −l a_in/σ = l a_in/(l − g) = a_in/(1 − g/l). (14)

The etch amplifies the inlet humidity by a finite factor, which grows without bound in this fixed-HF model as g approaches l from below.

**4. What ends the exponential**

The first limit is the amount of oxide. With a dry inlet and fixed HF, the etched depth d obeys dd/dt = ka. Using (9),

d(t) = k a₀[exp(σt) − 1]/σ = k[a(t) − a₀]/σ. (15)

A uniform film of thickness d_f therefore cannot raise the activity above a₀ + σd_f/k. When the film is gone, g drops to zero and the remaining water decays as exp(−lt).

The second limit is HF supply. Write h = p_HF/p_s and let h₀ be its inlet value. Suppose that the etch speed is also proportional to HF pressure:

r = k a h/h₀. (16)

The constant k is still the coefficient at the inlet HF pressure. Reaction (1) consumes two HF molecules for each water molecule made, so for a dry inlet

da/dt = g a h/h₀ − l a, (17)
dh/dt = l(h₀ − h) − 2g a h/h₀. (18)

Add twice (17) to (18). The reaction terms cancel:

d(h + 2a)/dt = l[h₀ − (h + 2a)]. (19)

The sum h + 2a therefore relaxes to h₀ at rate l. If it starts at h₀, meaning h(0) = h₀ − 2a₀, it stays there. Put h = h₀ − 2a into (17):

da/dt = a[g(1 − 2a/h₀) − l]
= a[σ − 2g a/h₀]
= σa(1 − a/a*), (20)

where

a* = h₀σ/(2g) = (h₀/2)(1 − l/g). (21)

This is logistic growth. When 0 < a ≪ a*, the bracket in (20) is close to one and the exponential law returns. At the final state, h/h₀ = 1 − 2a*/h₀ = l/g. Depletion lowers the production coefficient from g to g h/h₀ = l, so production and removal balance.

To solve (20), set y = 1/a. Then dy/dt = −(1/a²)da/dt, or

dy/dt = −σy + σ/a*.

Its solution is y = 1/a* + (1/a₀ − 1/a*)exp(−σt). Inverting,

a(t) = a*/[1 + (a*/a₀ − 1)exp(−σt)]. (22)

The ratio of the pure exponential (9) to this result is

a₀exp(σt) y = 1 + (a₀/a*)[exp(σt) − 1]. (23)

The second term is the fractional error of the exponential, relative to the logistic value. It equals 0.1 at

t₁₀ = (1/σ)ln(1 + 0.1a*/a₀). (24)

The depth under depletion follows without solving for h separately. Equation (17) gives a h/h₀ = (da/dt + la)/g. Therefore

d(t) = k∫₀ᵗ(a h/h₀)dt′ = (k/g)[a(t) − a₀ + lI(t)], (25)

with I = ∫₀ᵗa dt′. Multiplying numerator and denominator of (22) by (a₀/a*)exp(σt) gives

a = a₀exp(σt)/{1 + (a₀/a*)[exp(σt) − 1]}.

The numerator is a*/σ times the time derivative of the denominator. Since a*/σ = h₀/(2g),

I(t) = [h₀/(2g)]ln{1 + (a₀/a*)[exp(σt) − 1]}. (26)

Equations (25) and (26) give the clearing time when d is set equal to the film thickness.

**5. A throttled single-wafer etch**

Take a fully exposed oxide on one side of a wafer of radius 10 cm, with A = 314.2 cm². The gas volume is 1000 cm³, T = 318 K, and the total pressure is 125 Torr. The model parameters are p_s = 70 Torr, an inlet HF pressure of 30 Torr and k = 1000 nm/min per unit activity. The oxide density is 2.2 g/cm³ and its molar mass 60.08 g/mol, so

n_ox = 2.2/60.08 = 0.03662 mol/cm³.

With k = 10⁻⁴ cm/min and RT = 1.983 × 10⁷ Torr cm³/mol, equation (10) gives

v = 2(0.03662)(10⁻⁴)(1.983 × 10⁷)/70 = 2.075 cm/min.

The critical pumping speed is vA = 652 cm³/min, equivalent to 92 sccm at this pressure and temperature. Choose S = 400 cm³/min, or 56.5 sccm. Then

g = 651.8/1000 = 0.652 min⁻¹,
l = 400/1000 = 0.400 min⁻¹,
σ = 0.252 min⁻¹.

Water initially multiplies by e in 3.97 min and doubles in 2.75 min. At this pumping speed the critical area is 400/2.075 = 193 cm², so the full wafer is above threshold. At 1000 sccm, with the other settings fixed, g/l is 0.092. The system is then stable, and (14) gives a humidity gain of 1/(1 − 0.092) = 1.10.

Return to the throttled flow with a dry inlet and a₀ = 0.001, which is 0.07 Torr of water. The inlet ratio is h₀ = 30/70 = 0.4286, and

a* = (0.4286/2)(1 − 0.400/0.6518) = 0.083.

This corresponds to 5.8 Torr of water, with 61% of the inlet HF pressure remaining. The steady etch speed is 1000(0.0828)(0.6137) = 51 nm/min. From (24), the exponential is 10% too high after

t₁₀ = ln(1 + 0.1 × 0.0828/0.001)/0.2518 = 8.85 min.

At that time the logistic activity is 0.0084. This value of t₁₀ assumes the start h(0) = h₀ − 2a₀; a start with the full inlet HF pressure gives 9.1 min and leaves the clearing time almost unchanged. The exponential stage is therefore short compared with the clearing time of a 1000 nm film, 34.7 min. At clearing the activity is 0.082, close to a*. With these values (26) gives lI = 0.571, and (25) gives

d = (1000/0.6518)(0.0817 − 0.0010 + 0.571) ≈ 1000 nm.

Integration of the separate mole balances to the clearing time reproduced this depth within 0.2 nm. The fixed-HF film bound is 0.001 + 0.2518(1000)/1000 = 0.253, well above a*. HF depletion, not loss of film, therefore stops the growth here.

**6. Water on the walls**

Walls can store water and release it later. Let w be the stored amount, expressed as the gas activity it would produce if released into V. For reversible linear adsorption with equilibrium ratio K = w/a and exchange rate κ, both positive,

da/dt = σa − κ(Ka − w),
dw/dt = κ(Ka − w). (27)

The inlet is dry and HF is fixed. The determinant of the coefficient matrix is

(σ − κK)(−κ) − κ(κK) = −κσ. (28)

The off-diagonal elements are positive, so both eigenvalues are real. If σ > 0, the determinant is negative and one eigenvalue is positive. If σ < 0, the determinant is positive while the trace σ − κ(1 + K) is negative, so both eigenvalues are negative. Reversible linear wall storage does not move the threshold.

It does slow the growth. For a mode proportional to exp(λt), the second equation gives w = κKa/(λ + κ). Inserting this in the first gives

λ = σ − κKλ/(λ + κ). (29)

A positive λ is therefore smaller than σ. For fast exchange, κ ≫ λ, (29) becomes λ = σ/(1 + K). With K = 1 and κ = 10 min⁻¹, the example's growth rate falls from 0.252 to 0.127 min⁻¹. These wall parameters are illustrative and large for smooth walls. One monolayer of water, about 10¹⁵ molecules per cm² on the roughly 830 cm² that bound this gas layer, corresponds to w ≈ 4 × 10⁻⁴. Linear storage with K = 1 would need about 20 monolayers at a = 0.0084. On smooth walls such a slowing can act only at very low activity; over the range of the example it needs a much larger or porous surface.

**7. When mixing is imperfect**

Place the wafer below a gas layer of height H = V/A = 3.18 cm, and let water move vertically by diffusion with coefficient D. Suppose first that removal acts uniformly through the layer:

∂a/∂t = D∂²a/∂z² − la. (30)

At the wafer the upward flux supplies −D∂a/∂z = va; at the top the flux is zero. Try a = exp(λt)cosh[q(H − z)]. Equation (30) gives λ = Dq² − l, and the wafer condition gives

Dq tanh(qH) = v. (31)

Thus Dq² replaces g. Let x = qH and M = vH/D. For small x, x tanh x ≈ x² − x⁴/3, so (31) gives x² ≈ M + M²/3 and

Dq² = (D/H²)x² ≈ (v/H)(1 + M/3) = g(1 + M/3). (32)

Water is most concentrated at the surface that produces it, which raises production above the well-mixed estimate. With a rough D = 1.5 cm²/s = 90 cm²/min, M = 2.075(3.183)/90 = 0.073. The full condition (31) raises production by 2.5% relative to g. The growth rate rises by 6.5% relative to σ, because σ is a difference between two larger rates.

If removal instead acts at the top alone, a steady state has the linear profile a(H) = a(0)(1 − M). Equating production va(0) to removal (S/A)a(H) gives

S_c = vA/(1 − M), M < 1. (33)

The critical speed is then 7.9% above the well-mixed value. As M approaches one it diverges: diffusion, rather than the pump, becomes the bottleneck.

Sideways variations must also relax. The slowest axisymmetric variation decays at D(3.832/10 cm)² = 13.2 min⁻¹. Flow entering from one side can excite a slower pattern, for which 1.841 replaces 3.832; its rate is about 3 min⁻¹. Both exceed l and σ here, so diffusion limits lateral differences but does not remove them. When dry gas enters evenly from above and leaves radially at the wafer edge, the well-mixed threshold remains a good estimate: the critical speed is about 4% higher, 677 cm³/min, and the growth rate is about 0.27 min⁻¹. Gas that crosses the wafer from one side instead carries water toward the outlet, so the pump removes gas wetter than the mean. A one-dimensional estimate, with dry gas crossing a square of the same area and no back-diffusion into the inlet, lowers the growth rate from 0.252 to about 0.155 min⁻¹ and the critical speed from 652 to about 500 cm³/min. Including vertical diffusion and a no-slip velocity profile moves these values to about 0.17 min⁻¹ and 510 cm³/min. The well-mixed threshold overestimates the pumping needed in that case.

**8. Pressure control, heat and real etchers**

The balances above hold the outlet volumetric speed fixed. Reaction (1) turns four gas molecules into three, so a controller that holds total pressure P constant must reduce the outflow. Let l′ be the outlet speed divided by V. At steady state, water balance gives g h/h₀ = l′. Oxide consumption, expressed as a pressure rate, is p_s l′a/2, and one gas molecule is lost per SiO₂. Therefore

l′ = l − p_s l′a/(2P), or l/l′ = 1 + p_s a/(2P). (34)

The steady HF balance is lh₀ = l′h + 2l′a. With h = h₀l′/g,

a = (h₀/2)(l/l′ − l′/g). (35)

For the example this gives a = 0.092, which is 10.6% above a*, although (34) changes the outflow by less than 3%. The slower outflow raises the first term of (35) and lowers the second. Their difference is smaller than either term, so its relative change is larger. In the early stage the outflow correction is proportional to a, so the linear threshold is unchanged.

Heating acts in the opposite direction. A warmer wafer has a larger p_s, hence a lower activity at the same water pressure. The coefficient k is held fixed in this estimate, although it may also change with temperature. Take a rough reaction heat of 100 kJ/mol and a wafer-to-support thermal contact of 0.01 W/(cm² K). The steady heat flux, 0.31 mW/cm², then warms the wafer by 0.03 K and changes p_s by 0.16%. With no heat loss, etching the whole film would warm a 725 μm silicon wafer by 3.1 K, for a heat capacity of 1.65 J/(cm³ K). A latent heat of 43 kJ/mol then gives a 17% rise in p_s and lowers g by about 14%, to 0.56 min⁻¹. That is still above l. The no-loss figure is an upper limit. Without contact to the support, part of this heat still leaves, by an amount that depends on the wafer's emissivity. Conduction across the 3.18 cm gas layer alone, with a conductivity of 0.027 W/(m K), removes about 37% of it by clearing and leaves a warming of 1.9 K. Adding radiation from both faces leaves about 1.1 K for an emissivity of 0.1 and about 0.3 K for 0.7. For these parameters and fixed k, reaction heating could therefore stabilize the etch only if it were already close to threshold.

The temperature, pressures and etch speed are in the rough regime of reduced-pressure HF-vapour release etching. The flow was deliberately throttled and should not be read as a typical setting. Such etchers also commonly add an alcohol vapour as a catalyst, so their etch speed does not vanish at a = 0 as (3) assumes; the model describes only the feedback carried by water. A release mask also exposes less oxide than a blanket film. If 20% of the wafer is open and all other settings are held fixed, (11) lowers the critical flow from 92 to about 18 sccm. Undercutting changes this area with time, so g then varies during the etch.

The assumption most in need of measurement is (3). For a general speed r(a) at fixed HF, the production term in (6) is (g/k)r(a). A small departure δ from a steady activity a_s obeys

dδ/dt = [(g/k)r′(a_s) − l]δ. (36)

The local slope r′(a_s) replaces k. If that slope is twice the assumed k, the critical flow doubles. The growth is exponential only while the slope is nearly constant.

Condensation is a separate limit. HF and water attract each other strongly, and a mixed liquid can form at a water pressure below p_s. The condition a < 1 therefore does not guarantee a dry surface, and the model cannot say whether its final gas mixture would condense. If liquid forms, the balances no longer describe the etch, and the capillary forces that vapour release is meant to avoid can return. The numerical check list the main values used here.

Numbers as computed

```
Temperature: 318 K; total pressure: 125 Torr
Water saturation pressure: 70 Torr
Inlet HF pressure: 30 Torr
Etch coefficient k: 1000 nm/min per unit activity
Oxide density: 2.2 g/cm3
Oxide molar mass: 60.08 g/mol
Oxide molar density: 0.03662 mol/cm3
RT: 1.9832e+07 Torr cm3/mol
Wafer radius: 10 cm; area: 314.2 cm2
Gas volume: 1000 cm3; layer height: 3.183 cm
Pumping speed: 400 cm3/min = 56.5 sccm
Production velocity v: 2.0748 cm/min
Production coefficient g: 0.6518 1/min
Removal coefficient l: 0.4000 1/min
Net growth rate sigma: 0.2518 1/min
e-fold time: 3.97 min
Doubling time: 2.75 min
Critical speed: 651.8 cm3/min
Critical flow: 92.1 sccm
Critical area at chosen flow: 192.8 cm2
Speed at 1000 sccm: 7078 cm3/min
g/l at 1000 sccm: 0.0921
Humidity gain at 1000 sccm: 1.101
Initial activity: 0.0010; water: 0.070 Torr
Initial etch speed (fixed HF): 1.00 nm/min
Inlet HF ratio h0: 0.4286
Depletion-limited activity: 0.0828
Depletion-limited water: 5.80 Torr
Remaining HF fraction: 0.6137
Steady etch speed: 50.8 nm/min
Exponential 10% too high at: 8.85 min
Logistic activity at that time: 0.00844
Film thickness: 1000 nm
Film clearing time: 34.73 min
Activity at clearing: 0.0817
Constant-pressure steady activity: 0.0916
Its shift: 10.61 %
Growth with K=1, kappa=10/min: 0.1267 1/min
Diffusivity: 1.50 cm2/s
Mixing number vH/D: 0.0734
Production shift by diffusion: 2.49 %
Growth shift by diffusion: 6.46 %
Critical-speed shift, top removal: 7.92 %
Lateral relaxation rate: 13.21 1/min
Reaction heat used: 100 kJ/mol
Thermal contact used: 0.010 W/(cm2 K)
Steady heat flux: 0.310 mW/cm2
Heating with contact: 0.031 K
p_sat shift with contact: 0.16 %
Heating without heat loss: 3.06 K
p_sat shift without loss: 16.8 %
```
